# Geometric heat pumping through two-level and harmonic phonon junctions: verification in Python

```python
# RESULT UNDER TEST
# A junction with level spacing GAP exchanges phonons with baths L and R whose
# temperatures go slowly round a closed loop.  Mean heat leaving L in one cycle is
#   (time integral of the steady current) + Q_geo + O(1/period).
# Two-level junction:
#   Q_geo = GAP * area integral of 2 gL gR (gL+gR) / K^3 over (nL, nR),
#   K = gL (1+2 nL) + gR (1+2 nR),   |Q_geo| < GAP/4 for a simple loop.
# Harmonic oscillator with constant damping: the excess is zero at any speed.
# Symbols: gL, gR coupling rates (1/us); nL, nR Bose occupations at GAP;
# energies in meV, times in us, temperatures in K.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

MEV = const.e * 1e-3                      # joule per meV
KB = const.k / MEV                        # meV/K
HBAR = const.hbar / MEV * 1e6             # meV us
GAP, T_MEAN, T_AMP = 0.1, 0.7, 0.3
RATE, PERIOD = 25.0, 10.0
EQUAL, UNEQUAL = (RATE, RATE), (20.0, 30.0)


def occupation(energy, temperature):
    return 1.0 / np.expm1(energy / (KB * temperature))


def temperatures(theta, sense=1, amp_right=T_AMP):
    return (T_MEAN + T_AMP * np.cos(theta),
            T_MEAN + amp_right * np.sin(sense * theta))


def ladder(count):
    """Equally spaced levels with oscillator matrix elements, cut at count."""
    low = np.arange(count - 1)
    return GAP * np.arange(count), low, low + 1, low + 1.0


def bath_matrix(model, coupling, temperature):
    """Master-equation matrix of one bath; columns sum to zero."""
    energies, low, high, weight = model
    g = coupling(temperature) if callable(coupling) else coupling
    n = occupation(energies[high] - energies[low], temperature)
    w = np.zeros((len(energies), len(energies)))
    w[low, high] = g * weight * (1 + n)
    w[high, low] = g * weight * n
    return w - np.diag(w.sum(axis=0))


def steady_state(w):
    size = len(w)
    return np.linalg.solve(w + np.ones((size, size)), np.ones(size))


def loop_derivative(values):
    """Spectral derivative with respect to the loop angle along axis 0."""
    m = len(values)
    k = np.fft.fftfreq(m, 1.0 / m)
    k[m // 2] = 0.0
    k = k.reshape((-1,) + (1,) * (values.ndim - 1))
    return np.real(np.fft.ifft(1j * k * np.fft.fft(values, axis=0), axis=0))


ANGLES = 2 * np.pi * np.arange(128) / 128
STEP = ANGLES[1]


def adiabatic_cycle(model, couplings, sense=1, amp_right=T_AMP):
    """Geometric heat (meV) and mean steady current (meV/us), any levels."""
    left, total = [], []
    for theta in ANGLES:
        t_l, t_r = temperatures(theta, sense, amp_right)
        left.append(bath_matrix(model, couplings[0], t_l))
        total.append(left[-1] + bath_matrix(model, couplings[1], t_r))
    p = np.array([steady_state(w) for w in total])
    dp = loop_derivative(p)
    energies = model[0]
    ones = np.ones((len(energies), len(energies)))
    geo = sum(energies @ wl @ np.linalg.solve(w + ones, d)
              for wl, w, d in zip(left, total, dp)) * STEP
    current = np.mean([energies @ wl @ q for wl, q in zip(left, p)])
    return geo, current


def driven_cycle(model, couplings, period, sense=1, amp_right=T_AMP):
    """Heat from L and from R in one cycle of the periodic state, by ODE."""
    energies = model[0]
    size = len(energies)

    def rhs(t, y):
        t_l, t_r = temperatures(2 * np.pi * t / period, sense, amp_right)
        flow_l = bath_matrix(model, couplings[0], t_l) @ y[:size]
        flow_r = bath_matrix(model, couplings[1], t_r) @ y[:size]
        return np.concatenate((flow_l + flow_r,
                               [energies @ flow_l, energies @ flow_r]))

    t_l, t_r = temperatures(0.0, sense, amp_right)
    p = steady_state(bath_matrix(model, couplings[0], t_l)
                     + bath_matrix(model, couplings[1], t_r))
    warm = int(np.ceil(40 / (sum(couplings) * period))) * period
    for start, stop in ((0.0, warm), (warm, warm + period)):
        y = solve_ivp(rhs, (start, stop), np.concatenate((p, [0.0, 0.0])),
                      method="DOP853", rtol=1e-11, atol=1e-13).y[:, -1]
        p = y[:size]
    return y[size], y[size + 1]


def curvature(n_l, n_r, g_l, g_r):
    k = g_l * (1 + 2 * n_l) + g_r * (1 + 2 * n_r)
    return 2 * g_l * g_r * (g_l + g_r) / k**3


def occupation_slope(temperature):
    n = occupation(GAP, temperature)
    return GAP / (KB * temperature**2) * n * (1 + n)


def curvature_heat(g_l, g_r):
    """Area integral over the temperature disc, polar coordinates."""
    x, wx = np.polynomial.legendre.leggauss(40)
    r = 0.5 * T_AMP * (x + 1)
    rr, th = np.meshgrid(r, ANGLES, indexing="ij")
    t_l, t_r = T_MEAN + rr * np.cos(th), T_MEAN + rr * np.sin(th)
    f = (curvature(occupation(GAP, t_l), occupation(GAP, t_r), g_l, g_r)
         * occupation_slope(t_l) * occupation_slope(t_r) * rr)
    return GAP * 0.5 * T_AMP * np.sum(wx[:, None] * f) * STEP


# Symbolic curvature from the rate equation itself
a, b, u, v, p = sp.symbols("a b u v p", positive=True)
gain = a * u * (1 - p) - a * (1 + u) * p
p_ss = sp.solve(gain + b * v * (1 - p) - b * (1 + v) * p, p)[0]
share = sp.diff(gain, p) / sp.diff(gain + b*v*(1 - p) - b*(1 + v)*p, p)
form = (sp.diff(share, u) * sp.diff(p_ss, v)
        - sp.diff(share, v) * sp.diff(p_ss, u))
assert sp.simplify(form - curvature(u, v, a, b)) == 0
steady = gain.subs(p, p_ss)
k_sym = a * (1 + 2 * u) + b * (1 + 2 * v)
assert sp.simplify(steady - a * b * (u - v) / k_sym) == 0

# Two-level junction: three roads to the pumped heat
two = ladder(2)
q_loop, j_equal = adiabatic_cycle(two, EQUAL)
q_area = curvature_heat(*EQUAL)
driven = {t: driven_cycle(two, EQUAL, t) for t in (2.5, 5.0, PERIOD)}
q_driven = driven[PERIOD][0]
assert abs(q_loop - q_area) < 1e-9
assert abs(j_equal) < 1e-12
assert abs(q_driven / q_loop - 1) < 1e-2
assert abs(sum(driven[PERIOD])) < 1e-7
speed_ratio = (driven[2.5][0] - q_loop) / (driven[5.0][0] - q_loop)
assert 3.5 < speed_ratio < 4.5            # error falls as 1/period^2

# Unequal couplings: the part odd under reversal is the geometric heat
q_uneq, j_uneq = adiabatic_cycle(two, UNEQUAL)
forward = driven_cycle(two, UNEQUAL, 5.0)[0]
backward = driven_cycle(two, UNEQUAL, 5.0, sense=-1)[0]
q_odd = (forward - backward) / 2
assert abs(q_uneq - curvature_heat(*UNEQUAL)) < 1e-9
assert abs(q_odd / q_uneq - 1) < 2e-2
q_one_bath = adiabatic_cycle(two, UNEQUAL, amp_right=0.0)[0]
assert abs(q_one_bath) < 1e-10

# Upper bound: line integral round a huge rectangle of occupations
bound = []
for g_l, g_r in ((1.0, 1.0), (1.0, 5.0)):
    s = np.geomspace(1.0, 1e4, 4000) - 1
    z, top = np.zeros_like(s), np.full_like(s, s[-1])
    n_l = np.concatenate((s, top, s[::-1], z))
    n_r = np.concatenate((z, s, top, s[::-1]))
    k_l, k_r = g_l * (1 + 2 * n_l), g_r * (1 + 2 * n_r)
    pop = (g_l * n_l + g_r * n_r) / (k_l + k_r)
    part = k_l / (k_l + k_r)
    bound.append(np.sum(0.5 * (part[1:] + part[:-1]) * np.diff(pop)))
    assert 0.249 < bound[-1] < 0.25

# Oscillator: number-state master equation, slow limit and fast driving
LEVELS = 30
osc = ladder(LEVELS)
cut = {n: adiabatic_cycle(ladder(n), EQUAL)[0] for n in (2, 3, 4, 6, 10, 30)}
assert abs(cut[LEVELS]) < 1e-8
FAST = 0.2
q_fast = driven_cycle(osc, UNEQUAL, FAST, amp_right=0.2)[0]
q_fast_steady = FAST * adiabatic_cycle(osc, UNEQUAL, amp_right=0.2)[1]
assert abs(q_fast_steady) > 1e-4          # the steady part is not trivial
assert abs(q_fast - q_fast_steady) < 1e-7
q2_fast = driven_cycle(two, UNEQUAL, FAST, amp_right=0.2)[0]
q2_fast_steady = FAST * adiabatic_cycle(two, UNEQUAL, amp_right=0.2)[1]


# Oscillator whose damping rises with bath temperature does pump
def warm_rate(temperature):
    return RATE * temperature / T_MEAN


q_warm = adiabatic_cycle(osc, (warm_rate, warm_rate))[0]
t_l, t_r = temperatures(ANGLES)
g_l, g_r = warm_rate(t_l), warm_rate(t_r)
n_mean = (g_l * occupation(GAP, t_l) + g_r * occupation(GAP, t_r)) / (g_l + g_r)
q_warm_line = GAP * np.sum(g_l / (g_l + g_r) * loop_derivative(n_mean)) * STEP
assert abs(q_warm - q_warm_line) < 1e-8 and abs(q_warm) > 1e-3

# Neglected effects, sized for the example
THIRD = 1.0                               # meV, assumed; the change depends steeply on it
levels3 = np.array([0.0, GAP, THIRD])
low3, high3 = np.array([0, 1, 0]), np.array([1, 2, 2])
three = (levels3, low3, high3, ((levels3[high3] - levels3[low3]) / GAP)**3)
q_three = adiabatic_cycle(three, EQUAL)[0]
assert abs(q_three / q_loop - 1) < 0.1
t_hot, t_cold = T_MEAN + T_AMP, T_MEAN - T_AMP
k_hot = 2 * RATE * (1 + 2 * occupation(GAP, t_hot))
k_mean = 2 * RATE * (1 + 2 * occupation(GAP, T_MEAN))
memory_ps = HBAR / (KB * t_cold) * 1e6

# One ballistic channel: power = channel * (TL^2 - TR^2)
channel = np.pi**2 * const.k**2 / (6 * const.h)          # W/K^2
landauer = quad(lambda x: x / np.expm1(x) if x > 0 else 1.0, 0, 60)[0]
assert abs(landauer * const.k**2 / const.h / channel - 1) < 1e-8
grid = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
t_l, t_r = temperatures(grid)
difference = t_l**2 - t_r**2
assert abs(difference.mean()) < 1e-12
leak_half = channel * np.maximum(difference, 0).mean() * PERIOD * 1e-6 / MEV
offset = q_loop * MEV / (2 * channel * T_MEAN * PERIOD * 1e-6)

small_loop = (GAP * curvature(*(2 * [occupation(GAP, T_MEAN)]), *EQUAL)
              * occupation_slope(T_MEAN)**2 * np.pi * T_AMP**2)

print(f"level spacing: {GAP:.3f} meV")
print(f"mean temperature, amplitude: {T_MEAN:.2f} K, {T_AMP:.2f} K")
print(f"coupling of each bath: {RATE:.1f} per us; period {PERIOD:.1f} us")
for name, t in (("coldest", t_cold), ("mean", T_MEAN), ("hottest", t_hot)):
    print(f"occupation at {name} {t:.2f} K: {occupation(GAP, t):.4f}")
print(f"relaxation rate K, both baths at mean T: {k_mean:.2f} per us")
print(f"curvature at mean T: {curvature(*(2*[occupation(GAP, T_MEAN)]), *EQUAL):.4f}")
print(f"slope dn/dT at mean T: {occupation_slope(T_MEAN):.4f} per K")
print(f"small-loop estimate of pumped heat: {small_loop:.6f} meV")
print(f"pumped heat, adiabatic loop: {q_loop:.6f} meV")
print(f"pumped heat, curvature integral: {q_area:.6f} meV")
for t, q in driven.items():
    print(f"cycle heat by direct integration, period {t:.1f} us: {q[0]:.6f} meV")
print(f"error ratio, period 2.5 us to 5 us: {speed_ratio:.3f}")
print(f"pumped heat: {q_loop*MEV:.3e} J per cycle")
print(f"average pumped power: {q_loop*MEV/(PERIOD*1e-6)*1e18:.4f} aW")
print(f"upper bound GAP/4: {GAP/4:.4f} meV")
print(f"pumped heat / bound: {q_loop/(GAP/4):.4f}")
print(f"huge loop, heat/GAP, couplings 1:1 and 1:5: {bound[0]:.5f}, {bound[1]:.5f}")
print(f"unequal couplings: {UNEQUAL[0]:.0f} and {UNEQUAL[1]:.0f} per us")
print(f"  geometric heat: {q_uneq:.6f} meV")
print(f"  forward, reverse heat at 5 us: {forward:.6f}, {backward:.6f} meV")
print(f"  half the difference: {q_odd:.6f} meV")
print(f"  steady part in {PERIOD:.0f} us: {j_uneq*PERIOD:.6f} meV")
print(f"only left bath modulated, geometric heat: {q_one_bath:.1e} meV")
for n, q in cut.items():
    print(f"ladder cut at {n} levels, geometric heat: {q:.3e} meV")
print(f"fast drive {FAST:.1f} us, couplings 20 and 30, right amplitude 0.2 K:")
print(f"  oscillator cycle heat, steady part: {q_fast:.7f}, {q_fast_steady:.7f} meV")
print(f"  two-level cycle heat, steady part: {q2_fast:.7f}, {q2_fast_steady:.7f} meV")
print(f"oscillator, damping proportional to T: {q_warm:.6f} meV")
print(f"third level at {THIRD:.1f} meV: pumped heat {q_three:.6f} meV")
print(f"  relative change: {100*(q_three/q_loop-1):.2f} %")
print(f"level broadening hbar K/GAP, upper bound (both baths at hottest T): {HBAR*k_hot/GAP:.2e}")
print(f"bath memory hbar/(kB T) at coldest: {memory_ps:.1f} ps")
print(f"relaxation time 1/K, lower bound (both baths at hottest T): {1e3/k_hot:.2f} ns")
print(f"one ballistic channel, heat while L is hotter: {leak_half:.3e} meV")
print(f"mean-temperature offset whose leak equals pumped heat: {offset*1e9:.2f} nK")
print("all tests passed")
```

Printed output:

```
level spacing: 0.100 meV
mean temperature, amplitude: 0.70 K, 0.30 K
coupling of each bath: 25.0 per us; period 10.0 us
occupation at coldest 0.40 K: 0.0582
occupation at mean 0.70 K: 0.2354
occupation at hottest 1.00 K: 0.4563
relaxation rate K, both baths at mean T: 73.54 per us
curvature at mean T: 0.1571
slope dn/dT at mean T: 0.6888 per K
small-loop estimate of pumped heat: 0.002108 meV
pumped heat, adiabatic loop: 0.001975 meV
pumped heat, curvature integral: 0.001975 meV
cycle heat by direct integration, period 2.5 us: 0.001972 meV
cycle heat by direct integration, period 5.0 us: 0.001974 meV
cycle heat by direct integration, period 10.0 us: 0.001975 meV
error ratio, period 2.5 us to 5 us: 3.995
pumped heat: 3.164e-25 J per cycle
average pumped power: 0.0316 aW
upper bound GAP/4: 0.0250 meV
pumped heat / bound: 0.0790
huge loop, heat/GAP, couplings 1:1 and 1:5: 0.24996, 0.24992
unequal couplings: 20 and 30 per us
  geometric heat: 0.001900 meV
  forward, reverse heat at 5 us: 0.023786, 0.019988 meV
  half the difference: 0.001899 meV
  steady part in 10 us: 0.043786 meV
only left bath modulated, geometric heat: -5.2e-19 meV
ladder cut at 2 levels, geometric heat: 1.975e-03 meV
ladder cut at 3 levels, geometric heat: 1.343e-03 meV
ladder cut at 4 levels, geometric heat: 5.985e-04 meV
ladder cut at 6 levels, geometric heat: 7.655e-05 meV
ladder cut at 10 levels, geometric heat: 7.362e-07 meV
ladder cut at 30 levels, geometric heat: 4.598e-18 meV
fast drive 0.2 us, couplings 20 and 30, right amplitude 0.2 K:
  oscillator cycle heat, steady part: 0.0014679, 0.0014679 meV
  two-level cycle heat, steady part: 0.0016136, 0.0004448 meV
oscillator, damping proportional to T: 0.007190 meV
third level at 1.0 meV: pumped heat 0.001823 meV
  relative change: -7.69 %
level broadening hbar K/GAP, upper bound (both baths at hottest T): 6.29e-04
bath memory hbar/(kB T) at coldest: 19.1 ps
relaxation time 1/K, lower bound (both baths at hottest T): 10.46 ns
one ballistic channel, heat while L is hotter: 5.584e+03 meV
mean-temperature offset whose leak equals pumped heat: 47.76 nK
all tests passed
```
